# Half-order peak shape from random antiphase walls: solution key

## Question (20 marks)

A row of substrate cells with spacing $a$ runs along the twofold axis of a model (001) semiconductor surface with a 2×4 reconstruction. Cell $n$ scatters with the real amplitude

$$f_n=f_0+f_1(-1)^n s_n,\qquad s_n=\pm1 .$$

Constant $s_n$ is perfect twofold order. An antiphase wall sits on the bond between two neighbouring cells if $s_n$ changes sign there. Each bond carries the wall weight $p$ and the no-wall weight $1-p$, independently of the other bonds, with $0<p<1/2$. The two overall signs of $s_n$ are equally likely. Scattering is single, and $Q$ is the scattering-vector component along the row. The distance from the half-order position is $q=Q-\pi/a$.

1. Isolate the part of the intensity that carries the twofold order. (3 marks)
2. Solve a closed ring of four cells by listing its wall configurations. (5 marks)
3. Find the profile for a ring of any even number $N$ of cells. (4 marks)
4. Find the correlation and the profile of the infinite row. (3 marks)
5. Find the full width at half maximum, and its form for small $p$. (3 marks)
6. Evaluate the results for an assumed wall probability $p$ = 0.05 and an assumed spacing $a$ = 0.4 nm, and compare the ring with the infinite row. (2 marks)

Throughout, $r=1-2p$, so that $0<r<1$.

## Solution

### 1. The order part of the intensity

The intensity per cell is

$$I(Q)=\frac1N\Big\langle\Big|\sum_n f_n e^{-iQna}\Big|^2\Big\rangle .$$

Both overall signs are equally likely, so $\langle s_n\rangle=0$ and the cross terms in $f_0f_1$ vanish. The term in $f_0^2$ does not contain the walls. In the term in $f_1^2$, the alternating sign shifts the origin of the scattering vector:

$$(-1)^n e^{-iQna}=e^{-iqna}.$$

The order part is therefore $f_1^2S(q)$, with

$$S(q)=\frac1N\Big\langle\Big|\sum_n s_n e^{-iqna}\Big|^2\Big\rangle .$$

The half-order peak is centred at $q=0$.

### 2. The ring of four cells

On a ring, $N$ must be even for the alternation $(-1)^n$ to close. The allowed values of $qa$ are multiples of $2\pi/N$. Two cells give $qa=0$ and $\pi$. Four cells add $qa=\pm\pi/2$, so four is the smallest even number with a point between the peak and the midpoint $qa=\pi$ of the repeat interval.

The sign $s_n$ must return to itself after one turn, so the number of walls is even. This leaves eight wall configurations. For each of them let $Y(qa)$ be the value of $\frac14\left|\sum_n s_ne^{-iqna}\right|^2$. The overall sign does not affect $Y$.

| Walls | Configurations | Weight of each | $Y(0)$ | $Y(\pi/2)$ | $Y(\pi)$ |
|---|---|---|---|---|---|
| none | 1 | $(1-p)^4$ | 4 | 0 | 0 |
| two, on adjacent bonds | 4 | $p^2(1-p)^2$ | 1 | 1 | 1 |
| two, on opposite bonds | 2 | $p^2(1-p)^2$ | 0 | 2 | 0 |
| four | 1 | $p^4$ | 0 | 0 | 4 |

As an example of a row, two adjacent walls reverse one cell, as in $(-,+,+,+)$. The amplitude is then $2$ at $qa=0$ and has modulus $2$ at the other allowed points, which gives $Y=1$ each time.

The weights add up to

$$Z=(1-p)^4+6p^2(1-p)^2+p^4=\frac{1+r^4}{2}.$$

The weighted averages are

$$S_4(0)=\frac{4(1-p)^4+4p^2(1-p)^2}{Z}=\frac{(1+r)^2(1+r^2)}{1+r^4},$$

$$S_4(\pi/2)=\frac{8p^2(1-p)^2}{Z}=\frac{(1-r^2)^2}{1+r^4},$$

$$S_4(\pi)=\frac{4p^4+4p^2(1-p)^2}{Z}=\frac{(1-r)^2(1+r^2)}{1+r^4},$$

where the argument of $S_4$ is $qa$. All three values fit one formula:

$$S_4=\frac{1-r^4}{1+r^4}\;\frac{1-r^2}{1+r^2-2r\cos qa}.$$

To check this, insert $\cos qa=1,\,0,\,-1$. The second factor becomes $(1+r)/(1-r)$, $(1-r^2)/(1+r^2)$ and $(1-r)/(1+r)$, and the first factor then gives the three averages above.

### 3. The ring of $N$ cells

The weight of a bond between signs $s$ and $s'$ is $(1+r\,ss')/2$. This equals $1-p$ for equal signs and $p$ for opposite signs. Two stretches in series, with constants $u$ and $v$, combine by a sum over the intermediate sign:

$$\sum_{s'=\pm1}\frac{1+u\,ss'}2\,\frac{1+v\,s's''}2=\frac{1+uv\,ss''}2 .$$

Hence $n$ bonds in series have the weight $(1+r^n s_0s_n)/2$. On the ring, cells $0$ and $n$ are joined by one stretch of $n$ bonds and another of $N-n$ bonds. With $t=s_0s_n$,

$$\langle s_0s_n\rangle_N=\frac{\sum_{t=\pm1}t\,(1+r^nt)(1+r^{N-n}t)}{\sum_{t=\pm1}(1+r^nt)(1+r^{N-n}t)}=\frac{r^n+r^{N-n}}{1+r^N}.$$

The profile is the sum of this correlation times $e^{-iqna}$ over $n=0,\dots,N-1$. Since $e^{iqNa}=1$ at the allowed points, the two geometric sums give

$$S_N(q)=\frac{1-r^N}{1+r^N}\left[\frac1{1-re^{-iqa}}+\frac{re^{iqa}}{1-re^{iqa}}\right].$$

Over the common denominator, the numerator of the bracket is $1-re^{iqa}+re^{iqa}-r^2=1-r^2$. Therefore

$$S_N(q)=C_N\,\frac{1-r^2}{1+r^2-2r\cos qa},\qquad C_N=\frac{1-r^N}{1+r^N}.$$

The ring length enters through the factor $C_N$ and through the set of allowed $q$. The dependence on $q$ at those points is the same for every even $N$. For $N=4$ this is the result of part 2.

### 4. The infinite row

In an open row there is no closure condition, and $p$ is the probability of a wall on each bond. The product $s_0s_n$ is the product of $|n|$ independent bond factors. Each factor is $+1$ with probability $1-p$ and $-1$ with probability $p$, so its mean is $1-2p=r$. Hence

$$\langle s_0s_n\rangle=r^{|n|}.$$

For a segment of $N$ cells,

$$S(q)=\sum_{|n|<N}\Big(1-\frac{|n|}N\Big)r^{|n|}e^{-iqna}.$$

The terms are bounded by $r^{|n|}$, whose sum converges, so the limit $N\to\infty$ may be taken term by term:

$$S_\infty(q)=1+2\sum_{n=1}^{\infty}r^n\cos(nqa)=\frac{1-r^2}{1+r^2-2r\cos qa}.$$

This agrees with part 3, because $C_N\to1$ as $N\to\infty$.

In the integral of $S_\infty$ over one period $2\pi/a$, every term with $n\ne0$ vanishes. The mean of $S_\infty$ over the period is therefore 1 for every $p$ in the stated range: walls broaden the peak and leave its integrated intensity unchanged.

### 5. The width

The maximum is $S_\infty(0)=(1+r)/(1-r)$. At half maximum the denominator has doubled from its value $(1-r)^2$ at the peak:

$$1+r^2-2r\cos qa=2(1-r)^2 .$$

With $1-\cos qa=2\sin^2(qa/2)$ this becomes

$$\sin^2\frac{qa}2=\frac{(1-r)^2}{4r}=\frac{p^2}{1-2p}.$$

The half-maximum points lie at $\pm q$, so the full width is

$$\Delta q=\frac4a\arcsin\frac{p}{\sqrt{1-2p}} .$$

A solution requires $p^2\le1-2p$, that is, $p\le\sqrt2-1$. For larger $p$ the profile stays above half its maximum at all $q$. Expansion in $p$ gives

$$\Delta q=\frac{4p}a\left[1+p+O(p^2)\right].$$

The leading term is $4p/a$. Since the mean distance between walls is $L=a/p$, it can also be written as $4/L$.

**The width from four cells.** Let $\rho=S_4(\pi/2)/S_4(0)=(1-r)^2/(1+r^2)$. Then $2r=(1+r^2)(1-\rho)$, and the half-maximum condition becomes

$$\sin^2\frac{qa}2=\frac{\rho}{2(1-\rho)} .$$

The ratio of two intensities on the four-cell ring thus fixes the width for the infinite row with the same $p$ and $a$.

### 6. Numbers and comparison

The assumed $p$ gives $r$ = 0.900 and $C_4$ = 0.208. The numbers below belong to this model row.

| $qa$ | $S_4$ | $S_\infty$ | $S_4(qa)/S_4(0)$ | $S_\infty(qa)/S_\infty(0)$ |
|---|---|---|---|---|
| $0$ | 3.95 | 19 | 1 | 1 |
| $\pi/2$ | 0.0218 | 0.105 | 0.00552 | 0.00552 |
| $\pi$ | 0.0109 | 0.0526 | 0.00277 | 0.00277 |

The two columns of ratios agree, as the common factor $C_4$ requires. The absolute heights differ by that factor. On the ring, the mean over the four allowed points, with $\pm\pi/2$ counted separately, is $[S_4(0)+2S_4(\pi/2)+S_4(\pi)]/4=1$. This is the discrete counterpart of the unit mean in part 4.

For the infinite row:

- The full width from the arcsine formula is $\Delta q$ = 0.527 nm⁻¹.
- The small-$p$ form gives $4p/a$ = 0.500 nm⁻¹.
- The arcsine result is larger by 5.46 percent. The first correction term, $p$, accounts for 5 percent.
- The mean distance between walls is $L$ = 8 nm.

**Final answer.** For independent walls with $0<p<1/2$, the order correlation of the infinite row is $r^{|n|}$ with $r=1-2p$, and the half-order profile is

$$S_\infty(q)=\frac{1-r^2}{1+r^2-2r\cos qa},\qquad \Delta q\simeq\frac{4p}{a}\quad(p\ll1).$$

The four-cell ring has the same profile at its allowed wave vectors, multiplied by $(1-r^4)/(1+r^4)$.